# Why transfer-matrix products fail in long channels and scattering matrices do not: test program

```python
"""Transfer-matrix products versus scattering-matrix composition in a 2D strip.

Result under test: with open and evanescent modes mixed in one matrix, a transfer
product loses open-mode amplitudes as eps*exp(kappa_max*L), while composition of
unitary slice scattering matrices stays accurate for the same Hamiltonian.
Symbols: v = site potential / hopping, e = energy / hopping, both measured from the
continuum band bottom; v has shape (slices, sites per slice).
lam = factor of a right-moving or right-decaying lead mode per slice.
A scattering matrix is the tuple (r, t, rp, tp): reflection and transmission for
incidence from the left, then reflection and transmission for incidence from the right.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy import constants as const
from mpmath import mp


def lead_modes(width, e):
    """Transverse modes and step factors at the current mpmath precision."""
    theta = [mp.pi * (j + 1) / (width + 1) for j in range(width)]
    scale = mp.sqrt(mp.mpf(2) / (width + 1))
    modes = np.array([[scale * mp.sin((i + 1) * th) for th in theta]
                      for i in range(width)], dtype=object)
    lam = np.empty(width, dtype=object)
    for j, th in enumerate(theta):
        c = 2 - mp.cos(th) - mp.mpf(float(e)) / 2
        if c < 1:
            lam[j] = mp.mpc(c, mp.sqrt(1 - c * c))
        else:
            lam[j] = mp.mpc(c - mp.sqrt(c * c - 1), 0)
    return modes, lam


def lead_modes_double(width, e):
    mp.dps = 30
    modes, lam = lead_modes(width, e)
    return modes.astype(float), np.array([complex(z) for z in lam])


def invert(matrix):
    """Inverse in double precision, or Gauss-Jordan for mpmath entries."""
    if matrix.dtype != object:
        return np.linalg.inv(matrix)
    n = len(matrix)
    work = np.hstack([matrix, np.eye(n).astype(object)])
    for col in range(n):
        pivot = max(range(col, n), key=lambda row: abs(work[row, col]))
        work[[col, pivot]] = work[[pivot, col]]
        work[col] = work[col] / work[col, col]
        for row in range(n):
            if row != col:
                work[row] = work[row] - work[row, col] * work[col]
    return work[:, n:]


def transfer(v, e, digits=None):
    """Flux-normalized open-mode amplitudes (right to left) from the transfer product.

    Also returns the largest entry of M22 and of its inverse."""
    width = v.shape[1]
    x = np.eye(width, 2 * width)
    y = np.eye(width, 2 * width, k=width)
    if digits is None:
        modes, lam = lead_modes_double(width, e)
        onsite = 4 + v - e
    else:
        mp.dps = digits
        modes, lam = lead_modes(width, e)
        onsite = np.array([[4 + mp.mpf(float(s)) - mp.mpf(float(e)) for s in row]
                           for row in v], dtype=object)
        x, y = x.astype(object), y.astype(object)
    for row in onsite:
        new = row[:, None] * y - x
        new[1:] -= y[:-1]
        new[:-1] -= y[1:]
        x, y = y, new
    start = np.vstack([modes, modes * (1 / lam)[None, :]])
    left, right = modes.T @ (x @ start), modes.T @ (y @ start)
    m22 = (right - lam[:, None] * left) / (1 / lam - lam)[:, None]
    inverse = invert(m22)
    sines = np.array([complex(z).imag for z in lam])
    is_open = np.flatnonzero(sines > 0)
    block = np.array([[complex(inverse[i, j]) for j in is_open] for i in is_open])
    w = np.sqrt(sines[is_open])
    biggest = float(max(abs(z) for z in m22.ravel()))
    biggest_inv = float(max(abs(z) for z in inverse.ravel()))
    return w[:, None] * block / w[None, :], biggest, biggest_inv


def slice_scattering(row, e):
    n = len(row)
    a = np.diag(4 + row - e) - np.eye(n, k=1) - np.eye(n, k=-1)
    g = 2 * np.linalg.inv(a - 2j * np.eye(n))
    r = np.eye(n) + 1j * g
    return r, g, -r, g


def compose(s1, s2):
    r1, t1, rp1, tp1 = s1
    r2, t2, rp2, tp2 = s2
    one = np.eye(len(r1))
    d = np.linalg.inv(one - rp1 @ r2)
    return (r1 + tp1 @ r2 @ d @ t1, t2 @ d @ t1,
            rp2 + t2 @ d @ rp1 @ tp2, tp1 @ (one + r2 @ d @ rp1) @ tp2)


def empty_section(width):
    zero, one = np.zeros((width, width), complex), np.eye(width, dtype=complex)
    return zero, one, zero, one


def full(s):
    return np.block([[s[0], s[3]], [s[1], s[2]]])


def attach_leads(s, e):
    """Open-mode amplitudes (right to left) after matching to the real leads."""
    r, t, rp, tp = s
    n = len(r)
    u, lam = lead_modes_double(n, e)
    plus_right, minus_right = u * (1 - 1j * lam) / 2, u * (1 + 1j * lam) / 2
    plus_left, minus_left = u * (1 - 1j / lam) / 2, u * (1 + 1j / lam) / 2
    system = np.block([[minus_left - r @ plus_left, -tp @ minus_right],
                       [-t @ plus_left, plus_right - rp @ minus_right]])
    source = np.vstack([tp @ minus_left, rp @ minus_left - plus_left])
    is_open = np.flatnonzero(lam.imag > 0)
    out = np.linalg.solve(system, source[:, is_open])[:n][is_open]
    w = np.sqrt(lam.imag[is_open])
    return w[:, None] * out / w[None, :]


def scattering(v, e):
    s = empty_section(v.shape[1])
    for row in v:
        s = compose(s, slice_scattering(row, e))
    return s


def total(amplitudes):
    return float(np.sum(np.abs(amplitudes) ** 2))


def green_transmission(v, e):
    """Transmission from one sparse solution of the whole open system."""
    n, w = v.shape
    u, lam = lead_modes_double(w, e)
    sigma = -(u * lam) @ u.T
    hop_w = sp.diags([1.0, 1.0], [-1, 1], shape=(w, w))
    hop_n = sp.diags([1.0, 1.0], [-1, 1], shape=(n, n))
    h = (sp.diags((4 + v).ravel()) - sp.kron(sp.identity(n), hop_w)
         - sp.kron(hop_n, sp.identity(w)))
    ends = sp.csr_matrix(([1.0, 1.0], ([0, n - 1], [0, n - 1])), shape=(n, n))
    k = (e * sp.identity(n * w) - h - sp.kron(ends, sigma)).tocsc()
    rhs = np.zeros((n * w, w), complex)
    rhs[-w:] = np.eye(w)
    g = splu(k).solve(rhs)[:w]
    gamma = 1j * (sigma - sigma.conj().T)
    return float(np.trace(gamma @ g @ gamma @ g.conj().T).real)


# Rough parameters for a very clean gated monolayer MoS2 strip at low temperature
mass_ratio, grid_nm, sites, slices = 0.5, 1.0, 11, 60
energy_ev, disorder_ev, temperature = 0.030, 0.015, 4.0
mass = mass_ratio * const.m_e
hop_ev = const.hbar**2 / (2 * mass * (grid_nm * 1e-9)**2) / const.e
e = energy_ev / hop_ev
rng = np.random.default_rng(7)
v_long = rng.uniform(-1, 1, (10 * slices, sites)) * disorder_ev / hop_ev
v = v_long[:slices]
_, lam = lead_modes_double(sites, e)
n_open = int(np.sum(lam.imag > 0))
kappa = -np.log(np.min(np.abs(lam)))
eps = np.finfo(float).eps
predicted = np.log(1 / eps) / kappa

# Slice-by-slice composition, with the bound on every inverse that it needs
prefix = [empty_section(sites)]
largest_d, largest_bound = 0.0, 0.0
pieces = [slice_scattering(row, e) for row in v]
for piece in pieces:
    d_norm = np.linalg.norm(np.linalg.inv(np.eye(sites) - prefix[-1][2] @ piece[0]), 2)
    bound = 1 / (1 - np.linalg.norm(piece[0], 2))
    assert d_norm <= bound * (1 + 1e-9)
    largest_d, largest_bound = max(largest_d, d_norm), max(largest_bound, bound)
    prefix.append(compose(prefix[-1], piece))
s_total = full(prefix[-1])
unitarity = np.linalg.norm(s_total.conj().T @ s_total - np.eye(2 * sites), 2)
assert unitarity < 1e-11

# The same device by three methods, with the transfer product at three precisions
amp_s = attach_leads(prefix[-1], e)
amp_ref, big_ref, inv_ref = transfer(v, e, 80)
amp_30, _, _ = transfer(v, e, 30)
amp_tm, big_tm, inv_tm = transfer(v, e)
t_green = green_transmission(v, e)
error_s = np.linalg.norm(amp_s - amp_ref)
assert error_s < 1e-11
assert abs(total(amp_s) - t_green) < 1e-10
assert total(amp_ref) > 0.1
assert total(amp_tm) < 1e-6 and total(amp_30) < 1e-6
s_long = scattering(v_long, e)
t_long, t_long_green = total(attach_leads(s_long, e)), green_transmission(v_long, e)
assert abs(t_long - t_long_green) < 1e-9

# Growth of the transfer error with length, against the lead dispersion relation
lengths = np.arange(5, 18)
errors = np.array([np.linalg.norm(transfer(v[:n], e)[0] - attach_leads(prefix[n], e))
                   for n in lengths])
growth = np.polyfit(lengths, np.log(errors), 1)[0]
assert abs(growth / kappa - 1) < 0.15


def first_failure(width, e_grid):
    """First clean length at which the transfer result is off by one percent."""
    for n in range(2, 60):
        if abs(total(transfer(np.zeros((n, width)), e_grid)[0]) - n_open) > 0.01 * n_open:
            return n
    raise AssertionError("no failure found")


fail_coarse = first_failure(sites, e)
fail_fine = first_failure(2 * sites + 1, e / 4)
length_ratio = 0.5 * fail_fine / fail_coarse
assert abs(fail_coarse / predicted - 1) < 0.35
assert 0.38 < length_ratio < 0.62

# Harmless cases: clean modes treated separately, and one tunnelling mode
clean_site_basis = total(transfer(np.zeros((slices, sites)), e)[0])
clean_by_mode = sum(total(transfer(np.zeros((slices, 1)),
                    e + 2 * np.cos(np.pi * (j + 1) / (sites + 1)))[0])
                    for j in range(n_open))
assert abs(clean_by_mode - n_open) < 1e-10
assert abs(clean_site_basis - n_open) > 0.5
barrier, e_chain = np.ones((120, 1)), 2.4
tunnel_ref = total(transfer(barrier, e_chain, 120)[0])
tunnel_tm = total(transfer(barrier, e_chain)[0])
tunnel_s = total(attach_leads(scattering(barrier, e_chain), e_chain))
assert abs(tunnel_tm / tunnel_ref - 1) < 1e-10
assert abs(tunnel_s / tunnel_ref - 1) < 1e-10


def sensitivity(s1, s2):
    """Factors X, Y of the first-order change X dS1 Y of the composed matrix."""
    r1, t1, rp1, tp1 = s1
    r2, t2, rp2, tp2 = s2
    one, zero = np.eye(len(r1)), np.zeros_like(r1)
    d = np.linalg.inv(one - rp1 @ r2)
    x = np.block([[one, tp1 @ r2 @ d], [zero, t2 @ d]])
    y = np.block([[one, zero], [r2 @ d @ t1, (one + r2 @ d @ rp1) @ tp2]])
    return x, y


suffix = empty_section(sites)
amplification = 0.0
for n in range(slices - 1, 0, -1):
    suffix = compose(pieces[n], suffix)
    x, y = sensitivity(prefix[n], suffix)
    amplification = max(amplification, np.linalg.norm(x, 2) * np.linalg.norm(y, 2))
    if n == slices // 2:
        change = tuple(1e-7 * (rng.normal(size=(sites, sites))
                       + 1j * rng.normal(size=(sites, sites))) for _ in range(4))
        shifted = tuple(p + c for p, c in zip(prefix[n], change))
        actual = full(compose(shifted, suffix)) - full(compose(prefix[n], suffix))
        linear = x @ full(change) @ y
        assert np.linalg.norm(actual - linear) < 1e-3 * np.linalg.norm(linear)
assert amplification < 1e3

# Sizes of effects left out of the model
kt_ev = const.k * temperature / const.e
u = np.linspace(-10, 10, 41)
weight = 1 / (4 * np.cosh(u / 2)**2)
t_u = np.array([total(attach_leads(scattering(v, (energy_ev + s * kt_ev) / hop_ev),
                                   (energy_ev + s * kt_ev) / hop_ev)) for s in u])
t_thermal = float(np.sum(weight * t_u) / np.sum(weight))
spin_split_ev = 0.003
e_upper = (energy_ev - spin_split_ev) / hop_ev
t_upper = total(attach_leads(scattering(v, e_upper), e_upper))
quantum_us = const.e**2 / const.h * 1e6
conductance_us = 2 * quantum_us * (total(amp_s) + t_upper)
momentum = np.sqrt(2 * mass * energy_ev * const.e)
mobility_room = 50.0
path_room_nm = momentum * mobility_room * 1e-4 / const.e * 1e9
width_nm = (sites + 1) * grid_nm
edge_grid = 2 * hop_ev * (1 - np.cos(2 * np.pi / (sites + 1))) * 1e3
edge_cont = hop_ev * (2 * np.pi * grid_nm / width_nm)**2 * 1e3
density = 4 * mass * energy_ev * const.e / (2 * np.pi * const.hbar**2) * 1e-4

print(f"effective mass (rough): {mass_ratio} m_e; grid step: {grid_nm} nm")
print(f"strip width: {width_nm:.0f} nm; length: {slices * grid_nm:.0f} nm")
print(f"energy: {energy_ev*1e3:.0f} meV; disorder: +/-{disorder_ev*1e3:.0f} meV")
print(f"hopping: {hop_ev*1e3:.2f} meV; energy/hopping: {e:.4f}")
print(f"open modes: {n_open}; evanescent modes: {sites - n_open}")
print(f"fastest growth kappa*a: {kappa:.4f} per slice")
print(f"fine-grid limit arccosh(3): {np.arccosh(3):.4f} per slice")
print(f"fastest decay length: {grid_nm / kappa:.3f} nm")
print(f"double-precision epsilon: {eps:.3e}")
print(f"predicted failure length: {predicted * grid_nm:.1f} nm")
print(f"measured error growth: {growth:.4f} per slice")
for n in (5, 9, 13, 17):
    print(f"transfer amplitude error at {n*grid_nm:.0f} nm: {errors[n-5]:.2e}")
print(f"clean 1% failure, 1 nm grid: {fail_coarse} slices = {fail_coarse*grid_nm:.1f} nm")
print(f"clean 1% failure, 0.5 nm grid: {fail_fine} slices = {fail_fine*grid_nm/2:.1f} nm")
print(f"T at 60 nm, scattering, double: {total(amp_s):.10f}")
print(f"T at 60 nm, Green function, double: {t_green:.10f}")
print(f"T at 60 nm, transfer, 80 digits: {total(amp_ref):.10f}")
print(f"T at 60 nm, transfer, 30 digits: {total(amp_30):.2e}")
print(f"T at 60 nm, transfer, double: {total(amp_tm):.2e}")
print(f"largest M22 entry, 80 digits: {big_ref:.2e}; double: {big_tm:.2e}")
print(f"largest inverse-M22 entry, 80 digits: {inv_ref:.3f}; double: {inv_tm:.2e}")
print(f"scattering amplitude error at 60 nm: {error_s:.2e}")
print(f"scattering unitarity error at 60 nm: {unitarity:.2e}")
print(f"largest norm of D: {largest_d:.3f}; its bound: {largest_bound:.3f}")
print(f"largest error amplification |X||Y| over cuts: {amplification:.2f}")
print(f"T at 600 nm, scattering: {t_long:.10f}")
print(f"T at 600 nm, Green function: {t_long_green:.10f}")
print(f"clean 60 nm T, site-basis transfer: {clean_site_basis:.2e}")
print(f"clean 60 nm T, mode-by-mode transfer: {clean_by_mode:.10f}")
print("one-mode barrier: 120 slices, height 1.0, energy 0.4 above edge (hopping units)")
print(f"one-mode tunnelling T, 120 digits: {tunnel_ref:.6e}")
print(f"relative error, transfer: {abs(tunnel_tm/tunnel_ref-1):.1e}")
print(f"relative error, scattering: {abs(tunnel_s/tunnel_ref-1):.1e}")
print(f"thermal energy at {temperature:.0f} K: {kt_ev*1e3:.3f} meV")
print(f"T averaged thermally at {temperature:.0f} K: {t_thermal:.5f}")
print(f"spin splitting (rough): {spin_split_ev*1e3:.0f} meV; upper-branch T: {t_upper:.5f}")
print(f"conductance, two valleys and both spin branches: {conductance_us:.2f} uS")
print(f"second subband edge, grid: {edge_grid:.2f} meV; continuum: {edge_cont:.2f} meV")
print(f"2D sheet density, fourfold degeneracy: {density:.2e} cm^-2")
print(f"room-temperature mobility (rough): {mobility_room:.0f} cm2/Vs")
print(f"room-temperature mean free path: {path_room_nm:.2f} nm")
print("all tests passed")
```

Printed output:

```
effective mass (rough): 0.5 m_e; grid step: 1.0 nm
strip width: 12 nm; length: 60 nm
energy: 30 meV; disorder: +/-15 meV
hopping: 76.20 meV; energy/hopping: 0.3937
open modes: 2; evanescent modes: 9
fastest growth kappa*a: 1.6773 per slice
fine-grid limit arccosh(3): 1.7627 per slice
fastest decay length: 0.596 nm
double-precision epsilon: 2.220e-16
predicted failure length: 21.5 nm
measured error growth: 1.6550 per slice
transfer amplitude error at 5 nm: 7.46e-14
transfer amplitude error at 9 nm: 5.25e-11
transfer amplitude error at 13 nm: 7.31e-08
transfer amplitude error at 17 nm: 6.45e-05
clean 1% failure, 1 nm grid: 22 slices = 22.0 nm
clean 1% failure, 0.5 nm grid: 20 slices = 10.0 nm
T at 60 nm, scattering, double: 1.4446822398
T at 60 nm, Green function, double: 1.4446822398
T at 60 nm, transfer, 80 digits: 1.4446822398
T at 60 nm, transfer, 30 digits: 2.17e-23
T at 60 nm, transfer, double: 3.25e-53
largest M22 entry, 80 digits: 5.69e+43; double: 5.69e+43
largest inverse-M22 entry, 80 digits: 0.914; double: 1.89e-26
scattering amplitude error at 60 nm: 1.31e-14
scattering unitarity error at 60 nm: 1.44e-14
largest norm of D: 2.456; its bound: 17.366
largest error amplification |X||Y| over cuts: 14.30
T at 600 nm, scattering: 0.6796802519
T at 600 nm, Green function: 0.6796802519
clean 60 nm T, site-basis transfer: 1.90e-53
clean 60 nm T, mode-by-mode transfer: 2.0000000000
one-mode barrier: 120 slices, height 1.0, energy 0.4 above edge (hopping units)
one-mode tunnelling T, 120 digits: 5.698469e-79
relative error, transfer: 1.8e-15
relative error, scattering: 9.0e-14
thermal energy at 4 K: 0.345 meV
T averaged thermally at 4 K: 1.44460
spin splitting (rough): 3 meV; upper-branch T: 1.82429
conductance, two valleys and both spin branches: 253.28 uS
second subband edge, grid: 20.42 meV; continuum: 20.89 meV
2D sheet density, fourfold degeneracy: 1.25e+13 cm^-2
room-temperature mobility (rough): 50 cm2/Vs
room-temperature mean free path: 2.06 nm
all tests passed
```
